# Carbon traps between end-of-range defects and the surface: flux reduction, part 2

During annealing, a defect band in preamorphised silicon emits interstitials, and carbon between the band and the surface traps some of them. By how much does the surface flux fall, and what happens if the anneal goes on for minutes, so that the traps fill?

Depth \(x\) runs from the band at \(x=0\) to the surface at \(x=w\). Free interstitials have concentration \(C\), diffusivity \(D\) and flux \(J(x)=-D\,dC/dx\), positive towards the surface, with
\[
C(0)=C_0,\qquad C(w)=0 .
\]
Immobile carbon traps of density \(N\) and capture radius \(a\) each capture one interstitial and keep it. While they are empty, the slab balance is
\[
\frac{\partial C}{\partial t}=-\frac{dJ}{dx}-kC
=D\frac{d^2C}{dx^2}-kC ,
\]
with \(k=4\pi aDN\), trapping length \(L=\sqrt{D/k}=1/\sqrt{4\pi aN}\) and \(u=w/L\). The steady surface flux \(J_s\), the trap-free flux \(J_0\) and the band flux \(J_b\) obey
\[
J_s=\frac{DC_0}{L\sinh u},\qquad J_0=\frac{DC_0}{w},\qquad
F=\frac{J_s}{J_0}=\frac{u}{\sinh u},\qquad
\frac{J_b}{J_0}=u\coth u .
\]
If the band emitted a fixed flux instead of holding \(C_0\), the reduction factor would be \(J_s/J_b=1/\cosh u\).

The fraction \(n\) of traps still empty obeys
\[
\frac{\partial n}{\partial t}=-4\pi aDC\,n ,
\]
and the filling time beside the band is
\[
t_f=\frac{1}{4\pi aDC_0}.
\]

The example is a 5 s anneal at 750 °C with \(w=60\) nm, \(a=0.3\) nm, \(N=10^{18}\ \mathrm{cm^{-3}}\), \(D=10^{-7}\ \mathrm{cm^2/s}\), an equilibrium concentration of \(6\times10^8\ \mathrm{cm^{-3}}\) and a supersaturation of 1000, so \(C_0=6\times10^{11}\ \mathrm{cm^{-3}}\). Then \(L=16.3\) nm, \(u=3.68\), \(F=0.185\) and \(t_f=44\) s, while the free profile settles in about 15 µs.

The rate \(k\) holds for isolated traps. For evenly spaced traps, each in its own spherical cell of volume \(1/N\), the capture rate is 1.095 times as large. For traps placed at random the relative correction is \(\sqrt{4\pi a^3N}\), about 2 per cent.

**A.** Then filling has to be followed. It can be reduced to one ordinary differential equation. Measure distance from the surface by \(y=(w-x)/w\), time by \(\tau=t/t_f\), and concentration by \(c=C/C_0\). The free profile settles so fast that it is in balance with the traps of the moment:
\[
\frac{\partial^2c}{\partial y^2}=u^2nc,
\qquad
\frac{\partial n}{\partial\tau}=-cn .
\]
The first equation is the slab balance multiplied by \(w^2/(DC_0)\), with \(N\) replaced by \(nN\). Together they give
\[
\frac{\partial^2c}{\partial y^2}=-u^2\frac{\partial n}{\partial\tau}.
\]
Now define the accumulated exposure \(\Phi(y,\tau)=\int_0^\tau c\,d\tau'\). The trap equation integrates to \(n=e^{-\Phi}\), since all traps start empty. Integrating the last equation over time from that state gives
\[
\frac{\partial^2\Phi}{\partial y^2}=u^2\left(1-e^{-\Phi}\right),
\qquad \Phi(0,\tau)=0,\quad \Phi(1,\tau)=\tau .
\]
The surface flux is \(J_s=-D\,\partial C/\partial x=(DC_0/w)\,\partial c/\partial y\) at \(y=0\), where the sign changes because \(y\) runs against \(x\). With \(G(\tau)=\partial\Phi/\partial y\) at \(y=0\),
\[
\frac{J_s}{J_0}=\frac{dG}{d\tau}.
\]

**Q.** Does this reproduce the old answer at the start?

**A.** Yes. For \(\tau\ll1\) the exposure is small, \(1-e^{-\Phi}\approx\Phi\), and the solution is \(\Phi=\tau\sinh(uy)/\sinh u\). Its slope at the surface is \(G=\tau u/\sinh u\), so \(dG/d\tau=F\).

At later times the equation needs numbers. It gives flux factors of 0.192 at 5 s, 0.246 at one filling time and 0.979 at thirty filling times. The full time-dependent solution gives the same values to these digits. The barrier is therefore temporary, provided that the band can hold \(C_0\) for so long.

**Q.** Thirty filling times, and two per cent of the flux is still missing. With exponential filling I would expect nothing to be left.

**A.** Filling is exponential at a fixed concentration, but the concentration goes to zero at the surface. Traps close to it hardly see any interstitials. The late approach follows from integrating the exposure equation twice:
\[
\tau=G+u^2\int_0^1(1-y)\left(1-e^{-\Phi}\right)dy .
\]
When \(G\) is large, \(\Phi\approx Gy\) near the surface, and \(e^{-\Phi}\) matters only in a layer of relative thickness \(1/G\). There \(1-y\approx1\), so
\[
\tau\approx G+\frac{u^2}{2}-\frac{u^2}{G}.
\]
Differentiating with respect to \(\tau\) gives \(1\approx(dG/d\tau)(1+u^2/G^2)\). At late times \(G\approx\tau\), and
\[
\frac{J_s}{J_0}\approx1-\frac{u^2}{\tau^2}.
\]
The missing part falls as the inverse square of time. At 200 filling times the exposure equation gives a missing fraction of \(3.6\times10^{-4}\), and the law gives \(3.4\times10^{-4}\). At thirty filling times the law is not yet accurate: it gives 0.015 where the solution has 0.021. These late values assume that the band still holds \(C_0\). A band containing \(10^{14}\ \mathrm{cm^{-2}}\) would have emitted about 16 per cent of its content towards the surface by thirty filling times and about 90 per cent by 200, so the last stage is a property of the model rather than of such a band.

**Q.** You have also assumed that a trap never lets go. At 750 °C that is a strong claim.

**A.** It is, and the steady state is sensitive to it. Suppose that each filled trap releases its interstitial at a rate \(r\). In a true steady state the occupation no longer changes, so release equals capture at every depth. The net loss is zero, the balance is \(C''=0\), the profile is straight, and the flux factor is one. Reversible traps delay the interstitials but do not reduce their final flux. With \(r=10\ \mathrm{s^{-1}}\) in the example, the time-dependent solution has reached 1.000 after 5 s.

Capture counts as permanent if \(rt\ll1\) during the anneal. In a layer many trapping lengths thick the condition is stricter, \(u\,rt\ll1\), because an interstitial released on the way has a better chance of reaching the surface than one that starts at the band. As a rough estimate take \(r=(D/a^2)e^{-E/k_BT}\), where \(E\) is the binding energy and \(k_B\) is Boltzmann's constant. Setting \(rt=1\) gives
\[
E=k_BT\ln\frac{Dt}{a^2}.
\]
With \(k_BT=0.088\) eV and \(t=5\) s this is about 1.8 eV. The prefactor is uncertain: detailed balance with one interstitial site per silicon atom replaces \(D/a^2\) by \(4\pi aD\rho\), where \(\rho=5\times10^{22}\ \mathrm{cm^{-3}}\), and gives 2.0 eV. The binding must be larger than such a value by several \(k_BT\) for the permanent-capture result to apply. A binding of 1.5 eV, for example, gives \(rt\approx400\) with the detailed-balance prefactor. Nothing here shows that a single carbon atom binds strongly enough at 750 °C. If only complexes of several carbon atoms do, then \(N\) and \(a\) are effective parameters and \(N\) is not the carbon density.

**Q.** Next, the surface. You made it a perfect absorber. What if it is slower?

**A.** Describe it by a recombination length \(s\), defined through \(-C'(w)=C(w)/s\). A perfect absorber has \(s=0\). The solution that meets this condition is
\[
C=A\left[\sinh\frac{w-x}{L}+\frac{s}{L}\cosh\frac{w-x}{L}\right],
\]
because at \(x=w\) it gives \(C=As/L\) and \(-C'=A/L\). The band condition fixes \(A=C_0/[\sinh u+(s/L)\cosh u]\), and the surface flux is
\[
J_s=\frac{DA}{L}=\frac{DC_0}{L\sinh u+s\cosh u}.
\]
Without traps the flux \(J\) is uniform. The surface concentration is \(Js/D\) and the drop across the slab is \(Jw/D\), so \(C_0=J(w+s)/D\). The new ratio is
\[
\frac{w+s}{L\sinh u+s\cosh u}.
\]
For \(s=5\) nm this is \(65/(324+100)=0.153\), compared with 0.185. A slower surface makes the traps more effective, because an interstitial that is not absorbed at once wanders back among them.

**Q.** And the equilibrium concentration, which you set to zero at the surface?

**A.** Let the surface hold \(C^*=qC_0\). With permanent capture the profile is
\[
C=\frac{C_0\sinh[(w-x)/L]+C^*\sinh(x/L)}{\sinh u},
\]
and \(-DC'(w)\) gives
\[
J_s=\frac{D}{L\sinh u}\left(C_0-C^*\cosh u\right).
\]
The trap-free flux is \(D(C_0-C^*)/w\), so the ratio becomes
\[
\frac{u/\sinh u-q\,u\coth u}{1-q}.
\]
With \(q=10^{-3}\) this is 0.182, a relative change of 2 per cent. The correction grows as the supersaturation falls. When \(C_0/C^*\) drops below \(\cosh u\), here about 20, the flux changes sign and the surface feeds the traps.

That reversal belongs to permanent capture. If the traps instead release at the rate \(kC^*\) per volume, which balances capture at equilibrium, the net loss is \(k(C-C^*)\). The excess \(C-C^*\) then obeys the original equation and vanishes at the surface, so the ratio is again \(u/\sinh u\). This holds while the extra release from newly filled traps is small compared with capture, and in a thick layer under the stricter condition \(u\,rt\ll1\) given above, even if the release is by then many times its equilibrium rate. Once the extra release becomes comparable with capture, the earlier argument for reversible traps takes over.

**Q.** My main doubt is chemical. Substitutional carbon that takes up a silicon interstitial can become interstitial carbon, and that species moves. Your trapped interstitial may walk to the surface after all.

**A.** That can happen, and its effect on the flux can be estimated. Let \(Y\) be the concentration of mobile interstitial carbon and \(D_c\) its diffusivity. Suppose that it stops when it meets a second substitutional carbon atom, with the same capture radius \(a\). Its loss rate is then \(4\pi aD_cNY=D_cY/L^2\). It is created at the rate \(kC=DC/L^2\). With \(P=D_cY\), the steady balance is
\[
P''=\frac{P}{L^2}-S,\qquad S=\frac{DC}{L^2},\qquad P(w)=0 .
\]
The surface flux of this species is \(-P'(w)\). To find it, introduce the arrival probability \(p(x)\), with \(p''=p/L^2\) and \(p(w)=1\). Then \(pP''-Pp''=-pS\), and integration over the slab gives
\[
\left[pP'-Pp'\right]_0^w=-\int_0^w pS\,dx .
\]
At \(x=w\) the bracket is \(P'(w)\). At \(x=0\) it vanishes if the band absorbs the carbon, \(P=p=0\), and also if it reflects it, \(P'=p'=0\). In both cases the surface flux is \(J_c=\int_0^w pS\,dx\).

**Q.** Show me both integrals.

**A.** For an absorbing band \(p=\sinh(x/L)/\sinh u\). With \(z=x/L\),
\[
J_c=\frac{DC_0}{L\sinh^2u}\int_0^u\sinh(u-z)\sinh z\,dz .
\]
The product is \(\tfrac12[\cosh u-\cosh(u-2z)]\), and the integral is \(\tfrac12(u\cosh u-\sinh u)\). Dividing by \(J_s=DC_0/(L\sinh u)\) gives
\[
\frac{J_c}{J_s}=\frac{u\coth u-1}{2}.
\]
For a reflecting band \(p=\cosh(x/L)/\cosh u\). The product \(\sinh(u-z)\cosh z\) is \(\tfrac12[\sinh u+\sinh(u-2z)]\), whose second term integrates to zero. The integral is \(\tfrac12u\sinh u\), and
\[
\frac{J_c}{J_s}=\frac{u\tanh u}{2}.
\]
The diffusivity \(D_c\) has dropped out of both results. In the example the ratios are 1.34 and 1.84, so more interstitials arrive as mobile carbon than as free silicon interstitials. The total flux, relative to \(J_0\), is \(0.185\times2.34=0.43\) or \(0.185\times2.84=0.53\). In this example the carbon layer then halves the transport, roughly, where the simple factor promised a reduction by more than five. If the second carbon atom holds its catch, denser carbon still suppresses the total strongly: at \(10^{19}\ \mathrm{cm^{-3}}\) the formulas for an absorbing band give a total of about \(1.3\times10^{-3}\). That condition is severe, because the simple pair of an interstitial and a substitutional carbon atom breaks up well below 750 °C. If nothing stops the mobile carbon and it does not give its interstitial back, then \(P''=-S\), so \(DC+P\) is a straight line. The total surface flux is then \(J_0\) for an absorbing band and \(J_b=u\coth u\,J_0\) for a reflecting band, at any carbon density.

**Q.** So what would you tell someone who anneals real wafers?

**A.** That \(u/\sinh u\) is the reduction of the free-interstitial flux under stated conditions, and that the example is a rough guide. The depth of 60 nm and the temperature are plausible for a preamorphised layer. A carbon density of \(10^{18}\ \mathrm{cm^{-3}}\) is low for a deliberate carbon implant, which can be ten or more times denser. The diffusivity and the equilibrium concentration of silicon interstitials are poorly known separately. They do not enter \(F\), and the filling time and the fluxes contain only their product, multiplied by the supersaturation. A supersaturation of 1000 suits an early stage with small defects better than a late stage with large dislocation loops.

If the traps were evenly spaced, their finite density would raise the capture rate by 10 per cent and lower \(F\) from 0.185 to about 0.16. The smooth-density formula gives 0.163, but the slab holds only six planes of traps 10 nm apart, and for a cubic lattice the value moves between 0.158 and 0.168 as the first plane is shifted from 5 nm to 1 nm from the band. For carbon placed at random the correction of about 2 per cent lowers it only to about 0.18. For an assumed band content of \(10^{14}\ \mathrm{cm^{-2}}\), the emission towards the surface removes 0.2 per cent in 5 s, so on that count a fixed \(C_0\) is reasonable. Emission into the depth of the wafer is not included. For the 5 s anneal, at least four effects can change the result by more than a factor of two. A slow surface lowers the factor to 0.083 if \(s=50\) nm, mobile carbon raises the total flux to roughly half of the trap-free value (and to the full value or more if a second carbon atom does not hold it), slow detachment at the band lowers the factor towards 0.050, and release can remove the reduction altogether if the binding is too weak.

**Q.** Then a rule such as "place the carbon several trapping lengths thick" needs its conditions.

**A.** It does. At fixed \(C_0\), a uniform layer with \(w\) several times \(L\) suppresses the free-interstitial flux nearly exponentially, as long as the traps, including those beside the band, are mostly empty and hold their catch for the whole anneal. If they turn it into something mobile, a second flux has to be added. The same layer makes the band emit faster. The numerical output below lists the values for the example.

## Computed values

```
INPUTS (rough, round values)
band-to-surface distance w = 60 nm
carbon trap density N = 1.0e+18 cm^-3
capture radius a = 0.3 nm
interstitial diffusivity D = 1.0e-07 cm^2/s
equilibrium concentration C* = 6.0e+08 cm^-3
band supersaturation C0/C* = 1000
band concentration C0 = 6.0e+11 cm^-3
temperature = 1023.15 K; kT = 0.0882 eV
anneal time = 5.0 s
MAIN RESULT
trapping length L = 16.29 nm
u = w/L = 3.684; sinh u = 19.890; cosh u = 19.915
reduction factor, formula = 0.18522
reduction factor, slab solver = 0.18522
surface flux without traps = 1.000e+10 cm^-2 s^-1
surface flux with traps = 1.852e+09 cm^-2 s^-1
band flux with traps = 3.689e+10 cm^-2 s^-1
band flux / trap-free flux = 3.689
fraction of emitted interstitials reaching surface = 0.0502
N = 1e+17 cm^-3: L = 51.50 nm, factor = 8.051e-01
N = 1e+18 cm^-3: L = 16.29 nm, factor = 1.852e-01
N = 1e+19 cm^-3: L = 5.15 nm, factor = 2.032e-04
TIME WINDOW
slowest settling time = 15.36 us
trap filling time at band = 44.2 s
C0/N = 6.0e-07
time-dependent factor at 1 ms = 0.1853
factor at 5 s: full model 0.1916, filling equation 0.1916
factor at one filling time: full model 0.2457, filling equation 0.2457
factor at 30 filling times: full model 0.9791, filling equation 0.9791
missing flux fraction at 200 filling times = 3.59e-04
late-time law (u/tau)^2 there = 3.39e-04
factor at 5 s with release rate 10 s^-1 = 1.0000
NEGLECTED EFFECTS
capture rate in finite cell / isolated-trap rate = 1.0951
same ratio at 1000 times lower trap density = 1.0088
factor with finite-cell capture rate = 0.1633
factor with surface recombination length 5 nm = 0.1535
factor with surface at C*, permanent capture = 0.1817
factor with surface at C*, balanced release = 0.1852
mobile-carbon flux / free flux, absorbing band = 1.344
mobile-carbon flux / free flux, reflecting band = 1.840
assumed band content = 1.0e+14 cm^-2
band content lost toward surface in anneal = 1.84e-03
binding energy to hold for anneal, attempt rate D/a^2 = 1.78 eV
```
